# When does a heated, clamped copper line over an air gap buckle?: a program that tests the result

```python
# Result under test: a clamped line of length L and thickness t, free of net
# axial force at the start and held by rigid nonexpanding supports, buckles
# after uniform heating by
#     dT_c = pi^2 t^2 / (3 alpha L^2),   alpha = expansion coefficient.
# Above it the midpoint rise is h = (2L/pi) sqrt(alpha (dT - dT_c)).
# Lengths in nm, temperatures in K, stresses in MPa unless marked SI.
# Material values other than alpha are rough typical values for copper.
import numpy as np
from numpy.polynomial import legendre
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, fsolve

length, thickness, width, gap = 1000.0, 20.0, 40.0, 40.0
alpha = 17e-6
young, poisson, strength = 120e3, 0.34, 400.0
alpha_support = 2.6e-6       # rough, silicon
start_tension = 100.0        # MPa, rough
surface_stress = 1.0         # N/m, rough
alpha_slope = 9e-9           # per K^2, rough
voltage = 1.0
bow = 1.0                    # nm, initial midpoint bow
extra_heat = 10.0

slender = thickness / length
gyration2 = slender**2 / 12  # I/(A L^2)
critical_strain = np.pi**2 * slender**2 / 3
critical_heat = critical_strain / alpha

# Finite differences for the deflection, with x and w in units of L
cells = 300
step = 1 / cells
nodes = np.eye(cells + 1)[:, 1:cells]
slope = np.diff(nodes, axis=0) / step
curvature = np.diff(nodes, 2, axis=0) / step**2
end_curvature = 2 * nodes[[1, cells - 1]] / step**2
bend_pinned = step * curvature.T @ curvature
bend = bend_pinned + step / 2 * end_curvature.T @ end_curvature
stretch = step * slope.T @ slope
position = np.arange(1, cells) * step


def lowest(stiffness):
    values, vectors = eigh(stiffness, stretch, subset_by_index=[0, 0])
    return values[0], vectors[:, 0]


load, mode = lowest(bend)
heat_numeric = load * gyration2 / alpha
assert abs(heat_numeric / critical_heat - 1) < 2e-4  # grid error of order step^2
mode = mode / mode[cells // 2 - 1]
assert np.max(abs(mode - (1 - np.cos(2 * np.pi * position)) / 2)) < 1e-3
heat_pinned = lowest(bend_pinned)[0] * gyration2 / alpha
assert abs(heat_pinned / (critical_heat / 4) - 1) < 2e-4

# Plane-stress elasticity without beam hypotheses: polynomial displacements
# vanishing at both ends, under uniform axial compression
count = 24
xi, weight_xi = legendre.leggauss(40)
eta, weight_eta = legendre.leggauss(6)
poly = legendre.legvander(xi, count - 1)
dpoly = legendre.legvander(xi, count - 2) @ legendre.legder(np.eye(count))
along = (1 - xi[:, None]**2) * poly
dalong = 2 * (-2 * xi[:, None] * poly + (1 - xi[:, None]**2) * dpoly)
across_u = np.column_stack([eta, eta**3])
dacross_u = np.column_stack([np.ones(6), 3 * eta**2]) * 2 / slender
across_v = np.column_stack([np.ones(6), eta**2])
dacross_v = np.column_stack([np.zeros(6), 2 * eta]) * 2 / slender
empty = np.zeros((240, 2 * count))
strain_xx = np.hstack([np.kron(dalong, across_u), empty])
strain_yy = np.hstack([empty, np.kron(along, dacross_v)])
rotation = np.hstack([empty, np.kron(dalong, across_v)])
shear = np.hstack([np.kron(along, dacross_u), empty]) + rotation
weights = np.kron(weight_xi, weight_eta)[:, None]


def overlap(left, right):
    return left.T @ (weights * right)


cross = overlap(strain_xx, strain_yy)
elastic = (overlap(strain_xx, strain_xx) + overlap(strain_yy, strain_yy)
           + poisson * (cross + cross.T)) / (1 - poisson**2)
elastic += overlap(shear, shear) / (2 * (1 + poisson))
geometric = overlap(strain_xx, strain_xx) + overlap(rotation, rotation)
heat_elasticity = 1 / eigh(geometric, elastic, eigvals_only=True)[-1] / alpha
# Shear and end effects are expected to be a few parts in a thousand;
# the limited set of polynomials leaves the value about 0.02 K too high
assert abs(heat_elasticity / critical_heat - 1) < 0.01


# Geometrically exact extensible rod, solved by shooting over half the span
def exact_rod(free_strain, span_strain=0.0):
    def integrate(force, start_curvature):
        def rates(s, state):
            angle, bending = state[:2]
            ratio = 1 + free_strain - force * gyration2 * np.cos(angle)
            return [bending, -force * ratio * np.sin(angle),
                    ratio * np.cos(angle), ratio * np.sin(angle)]
        return solve_ivp(rates, (0, 0.5), [0, start_curvature, 0, 0],
                         rtol=1e-10, atol=1e-13).y[:, -1]

    def mismatch(unknowns):
        end = integrate(*unknowns)
        return [end[0] / unknowns[1],
                (end[2] - (1 + span_strain) / 2) / 1e-3]

    found = fsolve(mismatch, [38.0, 0.2], epsfcn=1e-10)
    assert np.max(np.abs(mismatch(found))) < 1e-6
    rise = abs(integrate(*found)[3]) * length
    peak = young * (found[0] * gyration2 + abs(found[1]) * slender / 2)
    return rise, peak


def rise_formula(excess_strain):
    return 2 * length / np.pi * np.sqrt(excess_strain)


rise = rise_formula(alpha * extra_heat)
peak_stress = young * (critical_strain
                       + np.pi**2 * thickness * rise / length**2)
rise_exact, peak_exact = exact_rod(alpha * (critical_heat + extra_heat))
assert abs(rise_exact / rise - 1) < 0.01
assert abs(peak_exact / peak_stress - 1) < 0.01

# Expanding supports and starting tension, each tested 10 K above threshold
heat_support = critical_strain / (alpha - alpha_support)
hot = heat_support + extra_heat
rise_support = exact_rod(alpha * hot, alpha_support * hot)[0]
assert abs(rise_support
           / rise_formula((alpha - alpha_support) * extra_heat) - 1) < 0.02
tension_shift = start_tension / (young * alpha)
hot = critical_heat + tension_shift + extra_heat
rise_tension = exact_rod(alpha * hot - start_tension / young)[0]
assert abs(rise_tension / rise - 1) < 0.02

# Lengthwise pull of the surface stress, summed over the perimeter; N/m divided
# by nm gives GPa. The surface also squeezes the section sideways, which at fixed
# length gives an opposing push through Poisson's ratio. That push is left out
# here; with it the net tension is about 99 MPa and the shift about 49 K.
surface_tension = (2 * (width + thickness) * surface_stress
                   / (width * thickness) * 1e3)
surface_shift = surface_tension / (young * alpha)


# Initial bow: one-mode formula against a bow of different shape on the grid
def bow_formula(ratio):
    def balance(h):
        relief = 3 * (h**2 - bow**2) / (4 * thickness**2)
        return h - bow - h * (ratio - relief)
    return brentq(balance, bow, 5 * thickness)


def bow_grid(ratio):
    initial = bow / length * 16 * position**2 * (1 - position)**2

    def shape(strain):
        return np.linalg.solve(gyration2 * bend - strain * stretch,
                               gyration2 * bend @ initial)

    def balance(strain):
        w = shape(strain)
        extra = (w @ stretch @ w - initial @ stretch @ initial) / 2
        return strain + extra - ratio * critical_strain
    strain = brentq(balance, 0, 0.9999 * load * gyration2, xtol=1e-14)
    return shape(strain)[cells // 2 - 1] * length


bow_half, bow_full = bow_formula(0.5), bow_formula(1.0)
assert abs(bow_grid(0.5) / bow_half - 1) < 0.03
assert abs(bow_grid(1.0) / bow_full - 1) < 0.03

# Expansion coefficient growing linearly with temperature
heat_variable = brentq(lambda d: alpha * d + alpha_slope * d**2 / 2
                       - critical_strain, 0, 200)

# Parallel-plate attraction across the gap, in SI units; the edge field, left
# out here, raises the threshold reduction to about 0.5 percent
spring = epsilon_0 * width * 1e-9 * voltage**2 / (gap * 1e-9)**3
rigidity = young * 1e6 * width * thickness**3 / 12 * 1e-36
spring_ratio = spring * (length * 1e-9)**4 / rigidity
voltage_drop = 3 * spring_ratio / (2 * np.pi)**4
load_voltage = lowest(bend - spring_ratio * step * np.eye(cells - 1))[0]
assert abs((1 - load_voltage / load) / voltage_drop - 1) < 0.02

use_heat = 105.0 - 25.0
assert use_heat > critical_heat
use_rise = rise_formula(alpha * (use_heat - critical_heat))


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Length", length, "nm", ".0f")
show("Thickness", thickness, "nm", ".0f")
show("Width", width, "nm", ".0f")
show("Air gap below", gap, "nm", ".0f")
show("Expansion coefficient", alpha, "1/K", ".2e")
show("Young modulus (rough)", young / 1e3, "GPa", ".0f")
show("Poisson ratio (rough)", poisson, "")
show("Strength of thin copper (rough)", strength, "MPa", ".0f")
show("Critical strain", critical_strain, "", ".4e")
show("Critical heating, formula", critical_heat, "K")
show("Critical heating, finite differences", heat_numeric, "K")
show("Critical heating, 2D elasticity", heat_elasticity, "K")
show("Axial stress at threshold", young * critical_strain, "MPa", ".1f")
show("Heating beyond threshold", extra_heat, "K", ".0f")
show("Rise there, formula", rise, "nm")
show("Rise there, exact rod", rise_exact, "nm")
show("Peak stress there, formula", peak_stress, "MPa", ".0f")
show("Peak stress there, exact rod", peak_exact, "MPa", ".0f")
show("Heating from 25 to 105 C", use_heat, "K", ".0f")
show("Rise at 105 C, ideally straight line", use_rise, "nm")
show("Support expansion (rough, silicon)", alpha_support, "1/K", ".1e")
show("Critical heating, expanding supports", heat_support, "K", ".1f")
show("Starting tension (rough)", start_tension, "MPa", ".0f")
show("Threshold increase from it", tension_shift, "K", ".1f")
show("Surface stress (rough)", surface_stress, "N/m", ".1f")
show("Lengthwise surface pull per section area", surface_tension, "MPa", ".0f")
show("Threshold increase from that pull alone", surface_shift, "K", ".1f")
show("Critical heating, ends free to rotate", heat_pinned, "K")
show("Initial bow", bow, "nm", ".1f")
show("Total bow at half the critical heating", bow_half, "nm")
show("Total bow at the critical heating", bow_full, "nm")
show("Slope of expansion coefficient (rough)", alpha_slope, "1/K^2", ".1e")
show("Critical heating, variable expansion", heat_variable, "K")
show("Voltage across gap", voltage, "V", ".1f")
show("Threshold reduction from voltage, no edge field", 100 * voltage_drop, "percent")
print("no test failed")
```

Output:

```
Length: 1000 nm
Thickness: 20 nm
Width: 40 nm
Air gap below: 40 nm
Expansion coefficient: 1.70e-05 1/K
Young modulus (rough): 120 GPa
Poisson ratio (rough): 0.34
Strength of thin copper (rough): 400 MPa
Critical strain: 1.3159e-03
Critical heating, formula: 77.41 K
Critical heating, finite differences: 77.41 K
Critical heating, 2D elasticity: 77.06 K
Axial stress at threshold: 157.9 MPa
Heating beyond threshold: 10 K
Rise there, formula: 8.30 nm
Rise there, exact rod: 8.31 nm
Peak stress there, formula: 355 MPa
Peak stress there, exact rod: 355 MPa
Heating from 25 to 105 C: 80 K
Rise at 105 C, ideally straight line: 4.23 nm
Support expansion (rough, silicon): 2.6e-06 1/K
Critical heating, expanding supports: 91.4 K
Starting tension (rough): 100 MPa
Threshold increase from it: 49.0 K
Surface stress (rough): 1.0 N/m
Lengthwise surface pull per section area: 150 MPa
Threshold increase from that pull alone: 73.5 K
Critical heating, ends free to rotate: 19.35 K
Initial bow: 1.0 nm
Total bow at half the critical heating: 1.98 nm
Total bow at the critical heating: 8.15 nm
Slope of expansion coefficient (rough): 9.0e-09 1/K^2
Critical heating, variable expansion: 75.88 K
Voltage across gap: 1.0 V
Threshold reduction from voltage, no edge field: 0.33 percent
no test failed
```
